**Exact and TDHF energy transfer in one-dimensional helium**

The program sends a charge Q = −1 at speed v past two soft-Coulomb electrons, on a track offset by b = 1 bohr, and computes the energy transfer ΔE from exact two-electron propagation and from time-dependent Hartree-Fock (TDHF). For weak driving it compares propagation with ΔE = (4Q²/v²) Σ ωₙ K₀²(ωₙb/v) |⟨n|Σ exp(iωₙx/v)|0⟩|², where ωₙ are the excitation energies and K₀ is a modified Bessel function. It asserts this agreement at v = 2, the work balance at every tabulated speed, and the sum rule and fast limit in both theories. It also asserts that a finer grid and time step leave the exact result at v = 2 unchanged within 3%; the actual change is 0.004%, although a different box and splitting order shift this result by about 0.1%. The TDHF/exact ratio rises from 0.946 at v = 0.6 to 1.023 at v = 5. At v = 3 and 5 the linear response already accounts for this ratio to within 0.003. At v = 0.6 TDHF gives more than twice the exact probability of finding both electrons beyond 10 bohr. The late-change column shows how much the exact transfer still grows near the end of the finite path. It does not measure the error of the TDHF/exact ratio: at v = 1.5 and 2 both theories drift together, and longer exit paths change the ratio by only about 0.002 or less.

## Check in Python

```python
"""Energy transfer from a passing charge to one-dimensional soft-Coulomb helium.

Result under test: exact two-electron propagation and time-dependent
Hartree-Fock (TDHF) both obey the projectile work balance, and for weak driving
  dE = (4 Q^2/v^2) sum_n w_n K0(w_n b/v)^2 |<n| sum exp(i w_n x/v) |0>|^2.
For large v this becomes (2 Q^2 C/v^4) [(ln(2v/(wbar b))-gamma)^2 + sigma^2].
Q: projectile charge; v: speed; b: offset of its track; w_n: excitation energy;
C: ground-state mean of the summed second derivative of the nuclear potential;
ln wbar, sigma^2: mean and variance of ln w with weight w^3 |x_n0|^2.
Hartree atomic units. Grid vectors have unit sum of squared magnitudes.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants, fft, sparse
from scipy.linalg import eigh
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import k0

OFFSET = 1.0
CHARGE = -1.0
SPEEDS = (0.6, 1.0, 1.5, 2.0, 3.0, 5.0)
OUTSIDE = 10.0


def make_grid(n, dx):
    x = (np.arange(n) - n // 2) * dx
    k = 2 * np.pi * fft.fftfreq(n, dx)
    kinetic = fft.ifft((k**2 / 2)[:, None] * fft.fft(np.eye(n), axis=0), axis=0).real
    kinetic = (kinetic + kinetic.T) / 2
    nuclear = -2 / np.sqrt(x**2 + 1)
    repulsion = 1 / np.sqrt((x[:, None] - x)**2 + 1)
    return SimpleNamespace(n=n, x=x, ksq=k**2 / 2, kinetic=kinetic, nuclear=nuclear,
                           repulsion=repulsion,
                           pair_potential=nuclear[:, None] + nuclear + repulsion)


def projectile(g, position, charge):
    return -charge / np.sqrt((g.x - position)**2 + OFFSET**2)


def projectile_rate(g, position, charge, v):
    """Time derivative of the projectile potential at fixed x."""
    d = g.x - position
    return -charge * v * d / (d**2 + OFFSET**2)**1.5


def hf_energy(g, phi):
    dens = np.abs(phi)**2
    one_body = np.vdot(phi, g.kinetic @ phi).real + g.nuclear @ dens
    return 2 * one_body + dens @ g.repulsion @ dens


def hf_ground(g):
    dens = np.exp(-g.x**2)
    dens /= dens.sum()
    for _ in range(200):
        levels, orbitals = eigh(g.kinetic + np.diag(g.nuclear + g.repulsion @ dens))
        new = orbitals[:, 0]**2
        change = np.abs(new - dens).max()
        dens = 0.3 * dens + 0.7 * new
        if change < 1e-11:
            break
    assert change < 1e-11, "Hartree-Fock did not converge"
    return orbitals[:, 0], levels, orbitals


def pair_energy(g, psi):
    h_psi = g.kinetic @ psi + psi @ g.kinetic + g.pair_potential * psi
    return np.vdot(psi, h_psi).real


def pair_ground(g, phi):
    def apply(vector):
        psi = vector.reshape(g.n, g.n)
        return (g.kinetic @ psi + psi @ g.kinetic + g.pair_potential * psi).ravel()
    op = LinearOperator((g.n**2, g.n**2), matvec=apply, dtype=float)
    energy, vec = eigsh(op, k=1, which="SA", v0=np.outer(phi, phi).ravel(),
                        ncv=40, tol=1e-10)
    return energy[0], vec[:, 0].reshape(g.n, g.n)


def run_pair(g, psi, charge, v, reach, dt):
    """Returns final state, work integral, change of <W>, and late-time <H0>."""
    steps = int(np.ceil(2 * reach / v / dt))
    dt = 2 * reach / v / steps
    half = np.exp(-0.5j * dt * (g.ksq[:, None] + g.ksq))
    full = half**2
    static = np.exp(-1j * dt * g.pair_potential)
    late_step = int(0.875 * steps)
    w_start = 2 * (np.abs(psi)**2).sum(axis=1) @ projectile(g, -reach, charge)
    psi = fft.ifft2(half * fft.fft2(psi))
    work, late = 0.0, 0.0
    for s in range(steps):
        pos = -reach + (s + 0.5) * v * dt
        dens = 2 * (psi.real**2 + psi.imag**2).sum(axis=1)
        work += dt * (dens @ projectile_rate(g, pos, charge, v))
        phase = np.exp(-1j * dt * projectile(g, pos, charge))
        psi *= static
        psi *= phase[:, None]
        psi *= phase
        spectrum = fft.fft2(psi, overwrite_x=True)
        if s == late_step:
            late = pair_energy(g, fft.ifft2(half * spectrum))
        spectrum *= full if s < steps - 1 else half
        psi = fft.ifft2(spectrum, overwrite_x=True)
    w_end = 2 * (np.abs(psi)**2).sum(axis=1) @ projectile(g, reach, charge)
    return psi, work, w_end - w_start, late


def run_tdhf(g, phi, charge, v, reach, dt):
    steps = int(np.ceil(2 * reach / v / dt))
    dt = 2 * reach / v / steps
    half = np.exp(-0.5j * dt * g.ksq)
    w_start = 2 * np.abs(phi)**2 @ projectile(g, -reach, charge)
    phi = fft.ifft(half * fft.fft(phi))
    work = 0.0
    for s in range(steps):
        pos = -reach + (s + 0.5) * v * dt
        dens = np.abs(phi)**2
        work += 2 * dt * (dens @ projectile_rate(g, pos, charge, v))
        potential = g.nuclear + projectile(g, pos, charge) + g.repulsion @ dens
        phi = np.exp(-1j * dt * potential) * phi
        phi = fft.ifft((half**2 if s < steps - 1 else half) * fft.fft(phi))
    w_end = 2 * np.abs(phi)**2 @ projectile(g, reach, charge)
    return phi, work, w_end - w_start


def pair_spectrum(g):
    """All singlet states: ground energy and state, excitations, transition densities."""
    i, j = np.triu_indices(g.n)
    col = np.arange(i.size)
    off = i != j
    value = np.where(off, np.sqrt(0.5), 1.0)
    sym = sparse.csr_matrix((np.concatenate([value, value[off]]),
                             (np.concatenate([i * g.n + j, (j * g.n + i)[off]]),
                              np.concatenate([col, col[off]]))),
                            shape=(g.n**2, i.size))
    one, t = sparse.identity(g.n), sparse.csr_matrix(g.kinetic)
    ham = sparse.kron(t, one) + sparse.kron(one, t) + sparse.diags(g.pair_potential.ravel())
    energy, coeff = eigh((sym.T @ ham @ sym).toarray())
    states = sym @ coeff
    ground = states[:, 0].copy()
    rho = 2 * (states * ground[:, None]).reshape(g.n, g.n, -1).sum(axis=1)
    return energy[0], ground.reshape(g.n, g.n), energy[1:] - energy[0], rho[:, 1:]


def tdhf_spectrum(g, levels, orbitals):
    gap = levels[1:] - levels[0]
    products = orbitals[:, 1:] * orbitals[:, :1]
    coupling = products.T @ g.repulsion @ products
    root = np.sqrt(gap)
    matrix = np.diag(gap**2) + 2 * root[:, None] * coupling * root
    omega_sq, modes = eigh(matrix)
    omega = np.sqrt(omega_sq)
    return omega, np.sqrt(2) * (products @ (root[:, None] * modes)) / np.sqrt(omega)


def weak_transfer(g, omega, rho, v):
    """Energy transfer divided by the squared projectile charge."""
    amp = (rho * np.exp(1j * np.outer(g.x, omega) / v)).sum(axis=0)
    return 4 / v**2 * np.sum(omega * k0(omega * OFFSET / v)**2 * np.abs(amp)**2)


# Ground states on the production grid.
g = make_grid(180, 0.5)
phi0, levels, orbitals = hf_ground(g)
e_hf = hf_energy(g, phi0)
e_exact, psi0 = pair_ground(g, phi0)
assert e_exact < e_hf

# Complete spectra in a smaller box.
s = make_grid(56, 0.5)
s_phi, s_levels, s_orb = hf_ground(s)
s_energy, s_psi, w_ex, rho_ex = pair_spectrum(s)
w_hf, rho_hf = tdhf_spectrum(s, s_levels, s_orb)
assert abs(s_energy - e_exact) < 1e-4

# Weak charge: propagation against the spectral sum; both signs remove odd orders.
weak_q, weak_v = 0.03, 2.0
moved_ex, moved_hf = [], []
for q in (weak_q, -weak_q):
    out = run_pair(s, s_psi, q, weak_v, 80.0, 0.05)[0]
    moved_ex.append(pair_energy(s, out) - s_energy)
    out = run_tdhf(s, s_phi, q, weak_v, 80.0, 0.05)[0]
    moved_hf.append(hf_energy(s, out) - hf_energy(s, s_phi))
weak_run = [np.mean(m) / weak_q**2 for m in (moved_ex, moved_hf)]
weak_sum = [weak_transfer(s, w_ex, rho_ex, weak_v), weak_transfer(s, w_hf, rho_hf, weak_v)]
for a, c in zip(weak_run, weak_sum):
    assert abs(a / c - 1) < 0.02, ("weak driving", a, c)

# Sum rule and fast limit, each theory with its own density.
curvature = 2 * (1 - 2 * s.x**2) / (s.x**2 + 1)**2.5
dens_ex = 2 * (s_psi**2).sum(axis=1)
dens_hf = 2 * s_phi**2
fast = []
v_limit = 100.0
for omega, rho, dens in ((w_ex, rho_ex, dens_ex), (w_hf, rho_hf, dens_hf)):
    weight = omega**3 * (s.x @ rho)**2
    c_value = dens @ curvature
    assert abs(2 * weight.sum() / c_value - 1) < 0.01, "sum rule"
    mean_log = weight @ np.log(omega) / weight.sum()
    variance = weight @ (np.log(omega) - mean_log)**2 / weight.sum()
    log_term = np.log(2 * v_limit / OFFSET) - mean_log - np.euler_gamma
    law = 2 * c_value / v_limit**4 * (log_term**2 + variance)
    ratio = weak_transfer(s, omega, rho, v_limit) / law
    assert abs(ratio - 1) < 0.02, ("fast limit", ratio)
    fast.append((c_value, 2 * weight.sum(), np.exp(mean_log), variance, ratio))

# Full-charge collisions.
big_w, big_rho = tdhf_spectrum(g, levels, orbitals)
far = np.abs(g.x) > OUTSIDE
rows, balance_error, box_error = [], 0.0, 0.0
for v in SPEEDS:
    reach = max(20.0, 15 * v)
    psi, work, dw, late = run_pair(g, psi0, CHARGE, v, reach, 0.08)
    de = pair_energy(g, psi) - e_exact
    phi, work_hf, dw_hf = run_tdhf(g, phi0, CHARGE, v, reach, 0.08)
    de_hf = hf_energy(g, phi) - e_hf
    for got, expected in ((de, work - dw), (de_hf, work_hf - dw_hf)):
        assert abs(got - expected) < 0.02 * got + 3e-4, ("work balance", v, got, expected)
        balance_error = max(balance_error, abs(got - expected))
    prob = np.abs(psi)**2
    p2 = prob[np.ix_(far, far)].sum()
    p1 = 2 * prob[far].sum() - 2 * p2
    p = (np.abs(phi)**2)[far].sum()
    born = CHARGE**2 * weak_transfer(s, w_ex, rho_ex, v)
    born_hf = CHARGE**2 * weak_transfer(s, w_hf, rho_hf, v)
    if v >= 2:
        born_big = CHARGE**2 * weak_transfer(g, big_w, big_rho, v)
        box_error = max(box_error, abs(born_hf / born_big - 1))
    rows.append(SimpleNamespace(v=v, de=de, hf=de_hf, born=born, born_hf=born_hf, p1=p1,
                                p2=p2, q1=2 * p * (1 - p), q2=p**2,
                                drift=de - (late - e_exact)))
assert box_error < 0.05
assert abs(rows[-1].de / rows[-1].born - 1) < 0.2

# TDHF at a higher speed must come close to its weak-driving value.
v_high = 10.0
phi = run_tdhf(g, phi0, CHARGE, v_high, 15 * v_high, 0.02)[0]
high_ratio = (hf_energy(g, phi) - e_hf) / (CHARGE**2 * weak_transfer(g, big_w, big_rho, v_high))
assert abs(high_ratio - 1) < 0.1, high_ratio

# Finer grid and time step for the exact collision at one speed.
f = make_grid(216, 0.4)
f_phi = hf_ground(f)[0]
f_e, f_psi = pair_ground(f, f_phi)
v_check = 2.0
fine = pair_energy(f, run_pair(f, f_psi, CHARGE, v_check, 30.0, 0.06)[0]) - f_e
coarse = rows[SPEEDS.index(v_check)].de
assert abs(fine / coarse - 1) < 0.03, (fine, coarse)

ev = constants.physical_constants["Hartree energy in eV"][0]
mass = constants.physical_constants["proton-electron mass ratio"][0]
alpha = constants.fine_structure
print(f"charge Q = {CHARGE:.0f} e, track offset b = {OFFSET:.1f} bohr")
print(f"grid: {g.n} points per electron, spacing {g.x[1]-g.x[0]:.2f} bohr, step <= 0.08 a.u.")
print(f"ground energy: exact {e_exact:.5f}, HF {e_hf:.5f} hartree")
print(f"correlation energy {e_exact-e_hf:.5f} hartree")
print("Energy transfer (keV: kinetic energy for antiproton mass)")
print("v/a.u.  keV    exact/Ha  TDHF/Ha   exact/eV TDHF/eV TDHF/exact")
for r in rows:
    print(f"{r.v:4.1f} {mass*r.v**2/2*ev/1000:8.2f} {r.de:9.5f} {r.hf:9.5f}"
          f" {r.de*ev:8.3f} {r.hf*ev:8.3f} {r.hf/r.de:8.4f}")
print("Weak-driving formula at Q = -1, and full/weak ratios")
print("v/a.u. exact/Ha  TDHF/Ha  TDHF/exact full/weak: exact, TDHF")
for r in rows:
    print(f"{r.v:4.1f} {r.born:10.5f} {r.born_hf:9.5f} {r.born_hf/r.born:8.4f}"
          f" {r.de/r.born:10.4f} {r.hf/r.born_hf:8.4f}")
print(f"Probability of one (P1) or two (P2) electrons beyond {OUTSIDE:.0f} bohr")
print("v/a.u. P1 exact  P1 TDHF  P2 exact  P2 TDHF  late change/Ha")
for r in rows:
    print(f"{r.v:4.1f} {r.p1:9.5f} {r.q1:9.5f} {r.p2:9.6f} {r.q2:9.6f} {r.drift:10.6f}")
print("late change: exact dE gained over the last eighth of the path")
for name, item in zip(("exact", "TDHF"), fast):
    print(f"{name}: C = {item[0]:.5f}, from spectrum {item[1]:.5f} hartree/bohr^2")
    print(f"  wbar = {item[2]:.4f} hartree, sigma^2 = {item[3]:.4f},"
          f" sum/law at v={v_limit:.0f}: {item[4]:.5f}")
print(f"weak test, v={weak_v:.0f}, |Q|={weak_q}: dE/Q^2 in hartree")
print(f"  exact: run {weak_run[0]:.5f}, sum {weak_sum[0]:.5f}")
print(f"  TDHF:  run {weak_run[1]:.5f}, sum {weak_sum[1]:.5f}")
print(f"TDHF full/weak ratio at v = {v_high:.0f} a.u.: {high_ratio:.4f}")
print(f"largest work-balance error {balance_error:.2e} hartree")
print(f"largest box effect on weak TDHF sum, v >= 2: {100*box_error:.3f} percent")
print(f"finer exact run at v = {v_check:.0f}: {fine:.5f} hartree,"
      f" change {100*(fine/coarse-1):.3f} percent")
slow = rows[0]
kinetic_slow = mass * slow.v**2 / 2
print(f"projectile energy lost at v={slow.v}: {100*slow.de/kinetic_slow:.3f} percent")
print(f"peak nuclear interaction / its energy: "
      f"{100*2*abs(CHARGE)/OFFSET/kinetic_slow:.3f} percent")
print(f"(v/c)^2 at v={SPEEDS[-1]:.0f}: {(SPEEDS[-1]*alpha)**2:.2e}")
print("no test failed")
```

Output:

```
charge Q = -1 e, track offset b = 1.0 bohr
grid: 180 points per electron, spacing 0.50 bohr, step <= 0.08 a.u.
ground energy: exact -2.23828, HF -2.22424 hartree
correlation energy -0.01405 hartree
Energy transfer (keV: kinetic energy for antiproton mass)
v/a.u.  keV    exact/Ha  TDHF/Ha   exact/eV TDHF/eV TDHF/exact
 0.6     8.99   1.09923   1.03935   29.912   28.282   0.9455
 1.0    24.98   1.16516   1.12195   31.706   30.530   0.9629
 1.5    56.21   0.74521   0.73766   20.278   20.073   0.9899
 2.0    99.93   0.31752   0.31921    8.640    8.686   1.0053
 3.0   224.84   0.07221   0.07342    1.965    1.998   1.0167
 5.0   624.55   0.01420   0.01454    0.387    0.396   1.0233
Weak-driving formula at Q = -1, and full/weak ratios
v/a.u. exact/Ha  TDHF/Ha  TDHF/exact full/weak: exact, TDHF
 0.6    0.69396   0.62385   0.8990     1.5840   1.6660
 1.0    1.00425   0.98300   0.9788     1.1602   1.1413
 1.5    0.54170   0.54667   1.0092     1.3757   1.3494
 2.0    0.24992   0.25403   1.0165     1.2705   1.2566
 3.0    0.07081   0.07221   1.0197     1.0197   1.0168
 5.0    0.01404   0.01436   1.0229     1.0117   1.0121
Probability of one (P1) or two (P2) electrons beyond 10 bohr
v/a.u. P1 exact  P1 TDHF  P2 exact  P2 TDHF  late change/Ha
 0.6   0.49693   0.36424  0.023959  0.057343   0.016944
 1.0   0.32421   0.25446  0.007758  0.022383   0.016194
 1.5   0.13717   0.11853  0.000998  0.004003   0.014152
 2.0   0.05579   0.04964  0.000120  0.000649   0.003495
 3.0   0.01908   0.01877  0.000029  0.000090   0.000306
 5.0   0.00422   0.00432  0.000006  0.000005   0.000054
late change: exact dE gained over the last eighth of the path
exact: C = 1.07244, from spectrum 1.06997 hartree/bohr^2
  wbar = 0.9020 hartree, sigma^2 = 0.3051, sum/law at v=100: 0.99826
TDHF: C = 1.10708, from spectrum 1.10449 hartree/bohr^2
  wbar = 0.9039 hartree, sigma^2 = 0.2903, sum/law at v=100: 0.99819
weak test, v=2, |Q|=0.03: dE/Q^2 in hartree
  exact: run 0.25036, sum 0.24992
  TDHF:  run 0.25452, sum 0.25403
TDHF full/weak ratio at v = 10 a.u.: 1.0071
largest work-balance error 4.76e-05 hartree
largest box effect on weak TDHF sum, v >= 2: 0.000 percent
finer exact run at v = 2: 0.31753 hartree, change 0.004 percent
projectile energy lost at v=0.6: 0.333 percent
peak nuclear interaction / its energy: 0.605 percent
(v/c)^2 at v=5: 1.33e-03
no test failed
```
